# Choosing the complementary auxiliary basis for F12 three-electron integrals, part 1

(Sections cited here and not found follow in the second part.)

An explicitly correlated (F12) calculation asks for three choices connected with its auxiliary space: which auxiliary basis set (ABS) to supply, how to turn it into a resolution of the identity (the variants are called here ABS, ABS+, CABS− and CABS+), and below what overlap eigenvalue to discard functions as linearly dependent. All three act on the approximation studied here, the replacement of three-electron integrals by sums of products of two-electron integrals. That replacement is an identity when the auxiliary space contains certain one-electron functions named below. Otherwise it has an error whose form is known, and the form of the error guides the settings for the two intermediates treated below.

## Where the three-electron integrals come from

Atomic units, real orthonormal orbitals and a closed-shell Hartree–Fock reference are used. Indices $i,j,k,l$ label valence orbitals, $m,n$ all occupied orbitals including the core, $a,b$ virtual orbitals, and $p,q$ any orbital of the orbital basis set (OBS). The one-electron projectors on these spaces are $O$, $V$ and $P=O+V$, with $OV=0$. A subscript names the electron. With $g=1/r_{12}$ and a correlation factor $f=f(r_{12})$,
$$\langle kl|f|pq\rangle=\int k(1)l(2)\,f(r_{12})\,p(1)q(2)\,d1\,d2\equiv F^{kl}_{pq},\qquad G^{pq}_{ij}=\langle pq|g|ij\rangle .$$

F12 theory adds the geminals $Qf|kl\rangle$ to the first-order pair function. The projector $Q$ removes any part in which either electron is in an occupied orbital, which is strong orthogonality, and the part already described by conventional double excitations:
$$Q=(1-O_1)(1-O_2)(1-V_1V_2).$$
Since $(1-O)V=V$, the product $(1-O_1)(1-O_2)V_1V_2$ equals $V_1V_2$, and
$$Q=1-O_1-O_2+O_1O_2-V_1V_2. \tag{1}$$
Writing $1-O=V+C^\infty$, with $C^\infty=1-P$ the full complement of the OBS, gives $Q=V_1C^\infty_2+C^\infty_1V_2+C^\infty_1C^\infty_2$: in the geminal at least one electron lies outside the OBS.

The second-order Hylleraas functional of a trial pair function $u$ is $\langle u|\hat F_1+\hat F_2-\varepsilon_i-\varepsilon_j|u\rangle+2\langle u|g|ij\rangle$, with $\hat F$ the Fock operator. Inserting geminals gives, from the linear term and from the orbital-energy term,
$$\mathcal V^{kl}_{ij}=\langle kl|fQg|ij\rangle,\qquad \mathcal X^{kl}_{ij}=\langle kl|fQf|ij\rangle .$$
The intermediate that contains $\hat F$ needs further approximations and is not treated here.

In (1) the term $1$ gives a two-electron integral over the kernel $fg$. The terms $O_1O_2$ and $V_1V_2$ give finite sums such as $\sum_{mn}F^{kl}_{mn}G^{mn}_{ij}$. The term $O_1$ is different, because it projects electron 1 and leaves electron 2 untouched: $O_1h(1,2)=\sum_m m(1)\int m(3)h(3,2)\,d3$. Hence
$$\langle kl|fO_1g|ij\rangle=\sum_m\int k(1)l(2)f(r_{12})m(1)\;m(3)g(r_{32})i(3)j(2)\,d1\,d2\,d3 .$$
Electrons 1 and 3 are each coupled to electron 2 and not to each other, so they can be integrated first. With $\Phi^f_{km}(2)=\int k(1)m(1)f(r_{12})\,d1$ and $\Phi^g_{mi}$ defined alike,
$$\langle kl|fO_1g|ij\rangle=\sum_m\int \big[\Phi^f_{km}\,l\big](2)\;\big[\Phi^g_{mi}\,j\big](2)\,d2. \tag{2}$$
The three-electron integral is a sum of overlaps of two one-electron functions. Inserting an orthonormal set $\{x\}$ between the brackets gives $\sum_{m,x}F^{kl}_{mx}G^{mx}_{ij}$, because $\int\Phi^f_{km}\,l\,x\,d2=\langle kl|f|mx\rangle$. The amount lost is the overlap of the parts of the two functions outside the span of $\{x\}$, and it vanishes if either function lies in that span. These products of a potential and an orbital are what the auxiliary basis has to describe.

## The rewritten projector

Let $C$ project on a finite space orthogonal to the OBS, the complementary auxiliary basis set (CABS) with orbitals $a'$, and let $P'=P+C$. Replace $O_1$ by $O_1P'_2$ and $O_2$ by $P'_1O_2$ in (1), and split $P'=O+V+C$:
$$Q_C=1-(O_1O_2+O_1V_2+O_1C_2)-(O_1O_2+V_1O_2+C_1O_2)+O_1O_2-V_1V_2 .$$
The term $O_1O_2$ appears with coefficient $-1-1+1=-1$. The four terms $-O_1O_2-O_1V_2-V_1O_2-V_1V_2$ sum to $-P_1P_2$, so
$$Q_C=1-P_1P_2-O_1C_2-C_1O_2. \tag{3}$$
Every projector now acts on both electrons and expands in orbital pairs:
$$\mathcal V^{kl}_{ij}\approx\langle kl|fg|ij\rangle-\sum_{pq}F^{kl}_{pq}G^{pq}_{ij}-\sum_{ma'}F^{kl}_{ma'}G^{ma'}_{ij}-\sum_{a'm}F^{kl}_{a'm}G^{a'm}_{ij}. \tag{4}$$
The formula for $\mathcal X$ has $f^2$ in the first term and $F$ in place of $G$. The new integrals carry three occupied indices and one CABS index. Relabelling the electrons gives $F^{kl}_{a'm}=F^{lk}_{ma'}$, so the last sum is the third with $k\leftrightarrow l$ and $i\leftrightarrow j$.

The only change from (1) to (3) was the insertion of $P'$, so
$$\Delta=Q_C-Q=O_1(1-P'_2)+(1-P'_1)O_2\equiv A+B. \tag{5}$$
Each of $A$ and $B$ is a product of commuting projectors and hence a projector. Their product contains $O_1(1-P'_1)$, which is zero because $OP'=O$. Therefore $\Delta^2=A+B=\Delta$. Also $QA=0$ and $QB=0$, since $Q$ contains the factors $1-O_1$ and $1-O_2$, so $Q_C$ is idempotent. It is not strongly orthogonal: $O_1Q_C=O_1A+O_1B=A$, which vanishes only when $C=C^\infty$. The equality of $Q$ with (3) for $C=C^\infty$, the identity (5), the idempotency and the loss of strong orthogonality were tested with explicit matrices in a random seven-dimensional space.

## Building the CABS

Let $\chi$ be the row of basis functions of the union OBS ∪ ABS and $\mathbf S$ their overlap matrix. The orbitals are $\chi\mathbf c$, where the columns of $\mathbf c$ have zeros in the ABS rows and $\mathbf c^T\mathbf S\mathbf c=\mathbf 1$.

1. Diagonalize $\mathbf S=\mathbf u\lambda\mathbf u^T$, keep the $n$ eigenvalues above a threshold $\tau$, and set $\mathbf A=\mathbf u\lambda^{-1/2}$ on the kept columns. Then $\mathbf A^T\mathbf S\mathbf A=\mathbf 1$. Call the retained space, and its projector, $T$.
2. Form $\mathbf M=\mathbf c^T\mathbf S\mathbf A$, of size $N_{\rm OBS}\times n$, the overlaps of the orbitals with the orthonormal basis of $T$.
3. Compute the singular value decomposition $\mathbf M=\mathbf U\Sigma\mathbf Z^T$, with $\mathbf Z$ a full $n\times n$ orthogonal matrix split as $(\mathbf Z_1,\mathbf Z_2)$ after column $N_{\rm OBS}$.
4. The CABS coefficients are $\mathbf A\mathbf Z_2$.

A function $\chi\mathbf A\mathbf z$ in $T$ is orthogonal to every orbital if and only if $\mathbf M\mathbf z=0$. Because $\mathbf M\mathbf Z=\mathbf U\Sigma$ and the last $n-N_{\rm OBS}$ columns of $\Sigma$ are zero, $\mathbf M\mathbf Z_2=0$. If all $N_{\rm OBS}$ singular values are nonzero, $\mathbf Z_2$ spans the whole null space. The CABS is orthonormal, since $\mathbf Z_2^T\mathbf A^T\mathbf S\mathbf A\mathbf Z_2=\mathbf Z_2^T\mathbf Z_2=\mathbf 1$.

The singular values are a diagnostic. The elements of $\mathbf M\mathbf M^T$ are $\langle p|T|q\rangle$. If nothing is dropped from the union, $T$ contains the OBS, $\mathbf M\mathbf M^T=\mathbf 1$, every $\sigma$ equals 1, and $P+C=T$. This is CABS+. In general, define $p_k=\chi\mathbf c\mathbf U_k$ in the OBS and $w_k=\chi\mathbf A\mathbf Z_k$ in $T$ for $k\le N_{\rm OBS}$. Then $\langle p_k|w_l\rangle=(\mathbf U^T\mathbf M\mathbf Z)_{kl}=\sigma_k\delta_{kl}$, so $\sigma_k$ is the cosine of a principal angle, and $T=W+C$ with $W$ the projector on the $w_k$. Since $p_k$ and $w_k$ are both orthogonal to $C$,
$$Tp_k=\sigma_kw_k,\qquad (P+C)w_k=\sigma_kp_k. \tag{6}$$
A unit vector $\sum_k\alpha_kw_k+c$ of $T$ loses $\sum_k\alpha_k^2(1-\sigma_k^2)$ of its squared norm on projection by $P+C$, at most $1-\sigma_{\min}^2$, reached for the most tilted $w_k$. The same holds for OBS vectors projected by $T$.

A second route projects the OBS out of each ABS function, $(1-P)\chi_{\rm a}=\chi_{\rm a}-\chi_{\rm o}\mathbf S_{\rm oo}^{-1}\mathbf S_{\rm oa}$, and orthonormalizes with the overlap $\mathbf S_{\rm aa}-\mathbf S_{\rm ao}\mathbf S_{\rm oo}^{-1}\mathbf S_{\rm oa}$ of the projected functions. Without truncation it spans the same complement, and the two spaces were tested to coincide in the example.

## A scalar measure and the error bound

A single number is needed to compare settings. Near $r_{12}=0$ the relative motion has reduced mass $1/2$, so $-\nabla^2\psi+\psi/r$ must have no term of order $r^{\ell-1}$ for $\psi=r^\ell(1+tr)Y_{\ell m}$. Since $\nabla^2r^\ell Y_{\ell m}=0$ and $\nabla^2r^{\ell+1}Y_{\ell m}=[(\ell+1)(\ell+2)-\ell(\ell+1)]r^{\ell-1}Y_{\ell m}$, this requires $t=1/[2(\ell+1)]$. Singlet pairs ($\ell=0$) have $t=1/2$ and triplet pairs ($\ell=1$) have $t=1/4$, in inverse bohr, for an $f$ of unit slope.

For $i>j$ the spatial pair functions are $(|ij\rangle\pm|ji\rangle)/\sqrt2$, with expectation values $M^{ij}_{ij}\pm M^{ji}_{ij}$ for an operator symmetric in the electrons. The triplet has three spin components. The weights are then $\tfrac12+\tfrac34=\tfrac54$ for the direct and $\tfrac12-\tfrac34=-\tfrac14$ for the exchange element. Summing over $i\ne j$ counts each pair twice and halves these, and the pair $i=j$ with weight $\tfrac12=\tfrac58-\tfrac18$ fits the same pattern:
$$D[M]=\sum_{ij}\Big(\tfrac58M^{ij}_{ij}-\tfrac18M^{ji}_{ij}\Big),\qquad E_{\mathcal V}=2D[\mathcal V].$$
The factor 2 is that of the linear Hylleraas term. $D$ is a trace over pair states $s$ with positive weights $\omega_s$.

Three statements follow from (5). First, $\Delta D[\mathcal X]=\sum_s\omega_s\|\Delta f|s\rangle\|^2\ge0$, so $D[\mathcal X]$ is overestimated. The error of $\mathcal X$ is a positive semidefinite matrix in the pair indices, and its off-diagonal elements can have either sign. In the functional $\mathcal X$ carries squared amplitudes and the factor $-(\varepsilon_i+\varepsilon_j)$, so $D[\mathcal X]$ is a measure of the error and not an energy. Second, if $C\subset C'$, then $\Delta-\Delta'=O_1(C'-C)_2+(C'-C)_1O_2$ is positive semidefinite, so $\Delta D[\mathcal X]$ cannot rise when the CABS is enlarged. Third, $\sum_s\omega_s\langle s|h\,\Delta\,h'|s\rangle$ is a positive semidefinite bilinear form in the kernels $h,h'$, and the Cauchy–Schwarz inequality gives
$$|\Delta E_{\mathcal V}|\le2\sqrt{\Delta D[\mathcal X]\;\Delta D[\mathcal Y]},\qquad \mathcal Y=\langle kl|gQg|ij\rangle. \tag{7}$$
The error in $\mathcal V$ is an overlap of two different residuals, so the argument fixes neither its sign nor its monotonicity. By exchange symmetry $A$ and $B$ contribute equally to $D$, so $\Delta D[\mathcal V]=2D[fO_1g]-2D[fO_1P'_2g]$.

The error made by inserting the auxiliary space is now known in form, and (7) bounds its effect on $E_{\mathcal V}$. It remains to evaluate it for an example molecule, F$_2$, and to draw from it guidance on the auxiliary basis, the variant and the threshold.
